What unfailed devices do to the confidence width of a Weibull quantile

The first formula below for the confidence width of an extrapolated lifetime assumes complete data: every test device has been stressed until it broke down. This page shows where that assumption enters, derives the first correction for a test that is stopped earlier, and evaluates it for the 1 ppm quantile of a model gate oxide on SiC with Weibull shape parameter β = 5.

The result for complete data

Test n independent devices of area A₀ at one stress condition. Their breakdown times T follow the Weibull distribution

F(t) = 1 − exp[−(t/η)^β].

A product has area A, and its oxide survives if all of its parts survive independently. Its survival probability is then that of a test device raised to the power A/A₀. Setting the product's failure probability equal to p gives

ln t_p = μ + σ w_p, with μ = ln η, σ = 1/β,
w_p = ln(−ln(1−p)) − ln(A/A₀).

Both μ and σ are estimated by maximum likelihood. For large n and complete data,

Var(ln t̂_p) = V₀/(nβ²), V₀ = 1 + (6/π²) D², D = w_p − 1 + γ.

Here γ = 0.5772 is Euler's constant. V₀ is smallest at w_p = 1 − γ = 0.423.

Where the assumption enters

Let the test stop at a time t_c fixed in advance. Define

u = (t_c/η)^β, s = e^(−u).

A device is still unbroken at t_c with probability s. Complete data means s = 0, or u → ∞.

The variable (T/η)^β has a unit exponential distribution. What we observe is X, the smaller of (T/η)^β and u, together with a marker δ: 1 for a breakdown, 0 for a survivor. With z = ln X, the log-likelihood of one device is, up to terms free of μ and σ,

ℓ = δ(z − ln σ) − e^z.

At fixed observed time, ∂z/∂μ = −1/σ and ∂z/∂σ = −z/σ. Differentiating twice gives

−σ² ∂²ℓ/∂μ² = X
−σ² ∂²ℓ/∂μ∂σ = X(1 + z) − δ
−σ² ∂²ℓ/∂σ² = X(z² + 2z) − δ(1 + 2z).

Two rules give the averages. First, ⟨δ ψ(X)⟩ = ∫₀ᵘ ψ(x) e^(−x) dx, because δ selects breakdowns before the stop. Second, ⟨φ(X)⟩ = ∫₀ᵘ φ′(x) e^(−x) dx if φ(x) → 0 as x → 0, by integration by parts. Applied to the three lines, they give the Fisher information per device as K/σ², with

K₁₁ = ∫₀ᵘ e^(−x) dx = 1 − s
K₁₂ = ∫₀ᵘ (1 + ln x) e^(−x) dx
K₂₂ = ∫₀ᵘ (1 + ln x)² e^(−x) dx.

This is where the assumption sits: in the upper limit of these integrals. For u → ∞ the matrix K becomes J, with

J₁₁ = 1, J₁₂ = 1 − γ, J₂₂ = π²/6 + (1 − γ)².

Its determinant is π²/6. With the column vector a = (1, w_p), the variance factor aᵀJ⁻¹a is V₀.

The first correction

Stopping early removes the part of the integrals beyond u. Write K = J − L, where L contains the same integrands integrated from u to ∞. Every entry of L vanishes as s → 0. To first order in L,

K⁻¹ ≈ J⁻¹ + J⁻¹ L J⁻¹.

L is an integral over products r rᵀ, with r = (1, 1 + ln x). The correction to the variance factor is therefore an integral over the square of g(x) = aᵀJ⁻¹r. Inserting J⁻¹ gives

g(x) = 1 + (6/π²) D (ln x + γ)

ΔV = ∫ᵤ^∞ g(x)² e^(−x) dx.

The corrected variance is (V₀ + ΔV)/(nβ²), where n counts all devices on test, including the survivors.

There is a handy way to read this. Under the weight e^(−x), ln x + γ has mean zero and variance π²/6. Integrating g² e^(−x) from 0 to ∞ therefore returns V₀ itself. The relative correction ΔV/V₀ is the share of that integral lying beyond the stopping point.

At w_p = 1 − γ we have D = 0 and g = 1, so the relative correction equals s. Elsewhere, the logarithm in g changes the weight of the missing late breakdowns.

The sign of the remaining error is also known. The remainder of the expansion is

J⁻¹ L K⁻¹ L J⁻¹,

which cannot give a negative variance contribution, since K⁻¹ is positive definite. The first correction therefore does not overstate the increase given by the full matrix K.

How large it is for the 1 ppm quantile

For the model oxide, take p = 10⁻⁶, an assumed area ratio A/A₀ = 10 and an assumed sample of n = 50 devices. Then

w_p = −16.1
D = −16.5
V₀ = 167.

Assume that the test stops when the survival probability is s = 0.05. This means u = 3.00, or t_c = 1.25 η. The first correction is

ΔV = 17.3
ΔV/V₀ = 10.3 %.

The relative increase in variance is larger than the fraction of devices left unbroken. Inverting the full matrix K gives an increase of 12.4 %.

The same calculation for two further assumed stopping points shows how the correction grows:

s = 0.02: first correction 5.1 %, full matrix 5.6 %
s = 0.05: first correction 10.3 %, full matrix 12.4 %
s = 0.1: first correction 16.6 %, full matrix 23.2 %

From variance to confidence width

With the large-n normal distribution of ln t̂_p, a two-sided interval at confidence level 0.95 is

ln t̂_p ± k √V/(β√n), k = 1.96,

where V is the variance factor in use. The width scales as √V, so at s = 0.05 the first correction widens the interval by 5.0 % on the logarithmic time axis. The full matrix gives 6.0 %.

On the time axis itself, the interval runs from t̂_p divided by a factor to t̂_p multiplied by the same factor:

complete data: 2.05
with the first correction: 2.12
with the full matrix: 2.14

The shape parameter β divides both the original half-width and its correction, so it cancels from the relative widening at fixed s and w_p. The sample size n cancels too. To recover the complete-data width at s = 0.05, the number of devices on test has to rise by the same percentage as the full variance factor, 12.4 %.

Premises used: independent devices, one Weibull distribution, independent survival of equal areas, a stopping time fixed in advance, and the large-n limit of maximum likelihood.